# What the Arrhenius slope of diffusion dark current measures: test program

```python
"""
Result under test: where the intrinsic density is far below the base doping,
the Arrhenius slope of diffusion dark current J from the base is
  E_A = -d ln J / d(1/kT) = (Eg - T dEg/dT) + 3 kT + g kT.
Eg: band gap; the bracket is the T=0 intercept of the tangent to Eg(T).
3 kT: from the two effective densities of states.
g = d ln S / d ln T, with S the diffusion velocity of the base:
  S = (D/L) coth(w/L), L = sqrt(D tau), D ~ T**d, tau ~ T**s.
The current is computed from Fermi-Dirac neutrality and a finite-difference
diffusion equation, and compared with the formulas.
Units: eV, K, cm, s, A/cm2. Silicon parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
k = const.k / const.e                      # eV/K
hartree = const.physical_constants["Hartree energy in eV"][0]

# rough silicon values
E_V, A_V, B_V = 1.17, 4.73e-4, 636.0       # Varshni gap: eV, eV/K, K
M_C, M_V = 1.08, 0.81                      # density-of-states masses
N_D, N_A = 1e15, 1e19                      # base and emitter doping, cm^-3
BASE = 0.03                                # base width, cm
MU_300, MU_EXP = 450.0, -2.2               # hole mobility, cm2/Vs, and power
TAU_300, S_EXP = 1e-3, 1.5                 # lifetime, s, and power
BIAS = 0.5                                 # reverse bias, V
D_EXP = 1.0 + MU_EXP


def gap_varshni(T):
    return E_V - A_V * T**2 / (T + B_V)


def intercept_varshni(T):
    return E_V + A_V * B_V * T**2 / (T + B_V)**2


# quadrature variable y, with kinetic energy = kT y^2
y = np.linspace(0.0, 9.0, 401)
dy = y[1] - y[0]


def carrier_density(mass, T, eta):
    """Fermi-Dirac density (cm^-3) by integrating the parabolic band."""
    scale = (2 * mass * const.m_e * const.k * T)**1.5
    scale /= 2 * np.pi**2 * const.hbar**3
    integral = np.sum(2 * y**2 / (np.exp(y**2 - eta) + 1)) * dy
    return 1e-6 * scale * integral


def hole_density(T, gap, donors):
    """Equilibrium hole density from charge neutrality."""
    Eg = gap(T)

    def charge(mu):
        n = carrier_density(M_C, T, (mu - Eg) / (k * T))
        p = carrier_density(M_V, T, -mu / (k * T))
        return n - p - donors
    mu = brentq(charge, 0.0, Eg, xtol=1e-14, rtol=1e-14)
    return carrier_density(M_V, T, -mu / (k * T))


def diffusivity(T):
    return k * 300 * MU_300 * (T / 300)**D_EXP


def lifetime(T, tau300=TAU_300):
    return tau300 * (T / 300)**S_EXP


def velocity_numeric(T, tau300=TAU_300, cells=600):
    """Junction flux per unit hole density, by finite differences."""
    D, tau, h = diffusivity(T), lifetime(T, tau300), BASE / cells
    m = cells - 1
    bands = np.ones((3, m))
    bands[1] = -2 - h * h / (D * tau)
    rhs = np.zeros(m)
    rhs[0] = 1.0                           # excess density is -1 at junction
    u = solve_banded((1, 1), bands, rhs)
    return D * (3.0 + 4 * u[0] - u[1]) / (2 * h)


def diffusion_current(T, gap=gap_varshni, donors=N_D, tau300=TAU_300):
    return q * hole_density(T, gap, donors) * velocity_numeric(T, tau300)


def slope(f, T):
    """-d ln f / d(1/kT) by central difference, in eV."""
    x = 1 / (k * T)
    h = 1e-3 * x
    up, down = f(1 / (k * (x + h))), f(1 / (k * (x - h)))
    return -(np.log(up) - np.log(down)) / (2 * h)


def ni_squared(T, gap=gap_varshni):
    unit = const.m_e * const.k * T / (2 * np.pi * const.hbar**2)
    Nc = 2e-6 * (M_C * unit)**1.5
    Nv = 2e-6 * (M_V * unit)**1.5
    return Nc * Nv * np.exp(-gap(T) / (k * T))


def base_ratio(T, tau300=TAU_300):
    return BASE / np.sqrt(diffusivity(T) * lifetime(T, tau300))


def transport_power(T, tau300=TAU_300):
    z = base_ratio(T, tau300)
    h = 1 - 2 * z / np.sinh(2 * z)
    return D_EXP - h * (D_EXP + S_EXP) / 2


# measuring window, evenly spaced in 1/T
inv_T = np.linspace(1 / 460, 1 / 400, 13)
temps = 1 / inv_T
x = inv_T / k
T_star = 1 / inv_T.mean()
kT = k * T_star
E_int = intercept_varshni(T_star)
dEdT = (gap_varshni(T_star) - E_int) / T_star


def gap_linear(T):
    return E_int + dEdT * T


# Absolute current and slope; donors 1e16 keep the errors from intrinsic
# carriers and degeneracy to about 1e-4, which sets the tolerances.
worst_slope = 0.0
for tau300 in (TAU_300, 5e-6):             # thin base, long base
    for T in (350.0, T_star, 460.0):
        z = base_ratio(T, tau300)
        S = diffusivity(T) / BASE * z / np.tanh(z)
        J_num = diffusion_current(T, gap_varshni, 1e16, tau300)
        assert abs(J_num / (q * ni_squared(T) / 1e16 * S) - 1) < 3e-4
        extra = (3 + transport_power(T, tau300)) * k * T
        for gap, bracket in ((gap_varshni, intercept_varshni(T)),
                             (gap_linear, E_int)):
            num = slope(lambda t: diffusion_current(t, gap, 1e16, tau300), T)
            worst_slope = max(worst_slope, abs(num - bracket - extra))
assert worst_slope < 2e-4
assert abs(transport_power(T_star, 1e-8) - (D_EXP - S_EXP) / 2) < 1e-6


# Mean kinetic energy equals the slope of the effective density of states.
def band_sum(T, alpha, power=0):
    e = k * T * y**2
    dos = np.sqrt(e * (1 + alpha * e)) * (1 + 2 * alpha * e)
    return k * T * np.sum(e**power * dos * np.exp(-y**2) * 2 * y) * dy


kinetic = {}
for alpha in (0.0, 0.5):                   # non-parabolicity, 1/eV (rough)
    kinetic[alpha] = band_sum(T_star, alpha, 1) / band_sum(T_star, alpha)
    assert abs(slope(lambda t: band_sum(t, alpha), T_star)
               - kinetic[alpha]) < 1e-6
assert abs(kinetic[0.0] - 1.5 * kT) < 1e-7
nonparabolic = kinetic[0.5] - kinetic[0.0]


def valence_sum(T):
    """Three parabolic bands, rough masses, split-off offset 0.044 eV.

    Silicon's warped, non-parabolic valence bands give a larger slope
    shift, about 10 meV.
    """
    return T**1.5 * (0.49**1.5 + 0.16**1.5
                     + 0.23**1.5 * np.exp(-0.044 / (k * T)))


split_off = slope(valence_sum, T_star) - 1.5 * kT


# Upper limit on depletion-region generation through midgap centres: the
# rate n_i/(2 tau) is taken over the full width. At this bias it holds in
# only part of the layer. Integrating the rate across the layer gives about
# 1.4% of the diffusion current at 400 K and about 7 times it at 300 K, a fit
# shift of about -3 meV, and a total slope of about 0.7 eV at 300 K.
def intrinsic_density(T):
    return hole_density(T, gap_varshni, 0.0)


def junction(T):
    """Depletion width (cm) and peak field (V/cm)."""
    built_in = k * T * np.log(N_A * N_D / ni_squared(T))
    drop = built_in + BIAS
    eps = 11.7 * const.epsilon_0 * 1e-2
    width = np.sqrt(2 * eps * drop / (q * N_D))
    return width, 2 * drop / width


def generation_current(T):
    return q * intrinsic_density(T) * junction(T)[0] / (2 * lifetime(T))


gen_fixed = slope(lambda t: intrinsic_density(t) / lifetime(t), T_star)
assert abs(gen_fixed - (E_int + 3 * kT) / 2 + S_EXP * kT) < 2e-4


def emitter_current(T):
    """Rough emitter: 2 um deep, D = 3 cm2/s, gap narrowed by 0.08 eV."""
    return q * ni_squared(T) * np.exp(0.08 / (k * T)) / N_A * 3 / 2e-4


# Fits over the measuring window.
J = np.array([diffusion_current(T) for T in temps])
J_gen = np.array([generation_current(T) for T in temps])
J_emit = np.array([emitter_current(T) for T in temps])


def fit_energy(current):
    return -np.polyfit(x, np.log(current), 1)[0]


line = np.polyfit(x, np.log(J), 1)
fit = -line[0]
deviation = np.max(np.abs(np.log(J) - np.polyval(line, x)))
g = transport_power(T_star)
E_A = E_int + (3 + g) * kT
fit_corrected = fit_energy(J / temps**(3 + g))
# 3 meV allows for intrinsic carriers at the hot end and for curvature
assert abs(fit - E_A) < 3e-3
assert abs(fit_corrected - E_int) < 3e-3
assert fit - gap_varshni(300.0) > 0.1
assert E_int > E_V and deviation < 0.02

# Extrapolation of the diffusion part to 300 K.
J_star, J_300 = diffusion_current(T_star), diffusion_current(300.0)
step = 1 / (k * 300) - 1 / kT
J_wrong = J_star * np.exp(-gap_varshni(300.0) * step)
J_line = np.exp(np.polyval(line, 1 / (k * 300)))
assert abs(np.log(J_line / J_300)) < abs(np.log(J_wrong / J_300))


def total_current(T):
    return diffusion_current(T) + generation_current(T)


gen_ratio_300 = generation_current(300.0) / J_300
assert gen_ratio_300 > 1 and np.all(J_gen < 0.1 * J)
width, field = junction(T_star)
# triangular-barrier WKB exponent, tunnelling mass 0.2 (rough)
tunnel = (4 * np.sqrt(2 * 0.2 * const.m_e) * (q * gap_varshni(T_star))**1.5
          / (3 * q * const.hbar * field * 100))
Nc_star = 2e-6 * (M_C * const.m_e * const.k * T_star
                  / (2 * np.pi * const.hbar**2))**1.5


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


print("INPUTS (silicon, rough typical values)")
print(f"Varshni E_v, A, B: {E_V} eV, {A_V:.2e} eV/K, {B_V:.0f} K")
print(f"DOS masses electron, hole: {M_C}, {M_V} m_e")
print(f"doping base, emitter: {N_D:.0e}, {N_A:.0e} cm^-3")
print(f"base width: {BASE} cm; reverse bias: {BIAS} V")
print(f"hole mobility at 300 K: {MU_300:.0f} cm2/Vs, power {MU_EXP}")
print(f"lifetime at 300 K: {TAU_300:.0e} s, power {S_EXP}")
print(f"window: {temps.min():.0f} to {temps.max():.0f} K, {len(x)} points")
print("SLOPE AND ITS PARTS")
show("T* (inverse of mean 1/T)", T_star, "K", ".1f")
show("kT*", kT, "eV", ".5f")
show("gap at 300 K", gap_varshni(300.0), "eV")
show("gap at T*", gap_varshni(T_star), "eV")
show("dEg/dT at T*", dEdT, "eV/K", ".3e")
show("-T* dEg/dT", -T_star * dEdT, "eV")
show("tangent intercept E_int", E_int, "eV")
show("E_int minus true zero-T gap", E_int - E_V, "eV")
show("prefactor exp(a/k) from narrowing", np.exp(-dEdT / k), "", ".1f")
show("3 kT*", 3 * kT, "eV")
show("base width / diffusion length at T*", base_ratio(T_star), "", ".3f")
show("transport power g", g, "", ".3f")
show("g kT*", g * kT, "eV")
show("predicted slope E_A", E_A, "eV")
print(f"fitted slope: {fit:.4f} eV = {fit / hartree:.5f} hartree")
show("fitted slope minus 300 K gap", fit - gap_varshni(300.0), "eV")
show("fit of ln(J/T^(3+g))", fit_corrected, "eV")
show("largest deviation of ln J from line", deviation, "", ".4f")
show("worst slope error in formula tests", worst_slope, "eV", ".1e")
print("EXTRAPOLATION OF DIFFUSION CURRENT")
show("J at T*", J_star, "A/cm2", ".3e")
show("J at 300 K, computed", J_300, "A/cm2", ".3e")
show("J at 300 K, using 300 K gap as slope", J_wrong, "A/cm2", ".3e")
show("J at 300 K, from fitted line", J_line, "A/cm2", ".3e")
show("wrong / computed", J_wrong / J_300, "", ".2f")
show("line / computed", J_line / J_300, "", ".2f")
print("NEGLECTED EFFECTS")
print(f"upper-limit generation/diffusion at 400, 460 K: {J_gen[-1] / J[-1]:.4f}, "
      f"{J_gen[0] / J[0]:.4f}")
show("fit shift from upper-limit generation", fit_energy(J + J_gen) - fit, "eV")
show("generation slope at T*, fixed width", gen_fixed, "eV")
show("upper-limit generation/diffusion at 300 K", gen_ratio_300, "", ".1f")
show("slope of total current at 300 K, upper-limit generation", slope(total_current, 300.0), "eV")
show("emitter/base current at 400 K", J_emit[-1] / J[-1], "", ".3f")
show("fit shift from emitter", fit_energy(J + J_emit) - fit, "eV")
show("slope shift, non-parabolic electrons", nonparabolic, "eV")
show("slope shift, split-off holes, parabolic bands", split_off, "eV")
show("n_i/N_D at 460 K", np.sqrt(ni_squared(460.0)) / N_D, "", ".3f")
show("N_D/N_c at T*", N_D / Nc_star, "", ".1e")
show("exp(-bias/kT) at 460 K", np.exp(-BIAS / (k * 460)), "", ".1e")
show("depletion width at T*", width * 1e7, "nm", ".0f")
show("peak field at T*", field * 1e-6, "MV/cm", ".4f")
show("tunnelling exponent at T*", tunnel, "", ".0f")
print("PASS")
```

Printed output:

```
INPUTS (silicon, rough typical values)
Varshni E_v, A, B: 1.17 eV, 4.73e-04 eV/K, 636 K
DOS masses electron, hole: 1.08, 0.81 m_e
doping base, emitter: 1e+15, 1e+19 cm^-3
base width: 0.03 cm; reverse bias: 0.5 V
hole mobility at 300 K: 450 cm2/Vs, power -2.2
lifetime at 300 K: 1e-03 s, power 1.5
window: 400 to 460 K, 13 points
SLOPE AND ITS PARTS
T* (inverse of mean 1/T): 427.9 K
kT*: 0.03687 eV
gap at 300 K: 1.1245 eV
gap at T*: 1.0886 eV
dEg/dT at T*: -3.040e-04 eV/K
-T* dEg/dT: 0.1301 eV
tangent intercept E_int: 1.2187 eV
E_int minus true zero-T gap: 0.0487 eV
prefactor exp(a/k) from narrowing: 34.0
3 kT*: 0.1106 eV
base width / diffusion length at T*: 0.264
transport power g: -1.207
g kT*: -0.0445 eV
predicted slope E_A: 1.2848 eV
fitted slope: 1.2843 eV = 0.04720 hartree
fitted slope minus 300 K gap: 0.1598 eV
fit of ln(J/T^(3+g)): 1.2181 eV
largest deviation of ln J from line: 0.0044
worst slope error in formula tests: 3.4e-05 eV
EXTRAPOLATION OF DIFFUSION CURRENT
J at T*: 9.366e-06 A/cm2
J at 300 K, computed: 4.219e-12 A/cm2
J at 300 K, using 300 K gap as slope: 2.112e-11 A/cm2
J at 300 K, from fitted line: 3.338e-12 A/cm2
wrong / computed: 5.01
line / computed: 0.79
NEGLECTED EFFECTS
upper-limit generation/diffusion at 400, 460 K: 0.0334, 0.0025
fit shift from upper-limit generation: -0.0075 eV
generation slope at T*, fixed width: 0.6093 eV
upper-limit generation/diffusion at 300 K: 20.4
slope of total current at 300 K, upper-limit generation: 0.6267 eV
emitter/base current at 400 K: 0.054
fit shift from emitter: -0.0017 eV
slope shift, non-parabolic electrons: 0.0025 eV
slope shift, split-off holes, parabolic bands: 0.0033 eV
n_i/N_D at 460 K: 0.053
N_D/N_c at T*: 2.1e-05
exp(-bias/kT) at 460 K: 3.3e-06
depletion width at T*: 1219 nm
peak field at T*: 0.0189 MV/cm
tunnelling exponent at T*: 1840
PASS
```
